# Finite-Volume Poisson Solver for Gate Stacks with Harmonic-Mean Face Permittivities: a program that tests the result

```python
"""Finite-volume Poisson solver for a one-dimensional gate stack.

Result under test: if interfaces lie on cell faces, the distance-weighted
harmonic mean permittivity gives exact face displacements and exact centre
potentials without charge.  With cellwise constant charge rho, the solver
variable is u = phi + rho*h^2/(8*eps), and face displacements stay exact.
A sheet charge on a face is shared by the elastances of the two half-cells.

phi: potential (V); D: displacement (C/m^2), positive away from the gate;
eps: permittivity (F/m); h: cell width (m); elastance: length/eps (m^2/F).
The reference integrates dphi/dx=-D/eps and dD/dx=rho through the layers.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.integrate import solve_ivp

NM = 1e-9
THICK = [1.0 * NM, 2.0 * NM, 0.5 * NM]
KAPPA = [10.0, 20.0, 4.0]
EPS = [k * epsilon_0 for k in KAPPA]
VOLTAGE = 1.0
KAPPA_REFERENCE = 3.9
SHEET_NUMBER = 1e17
VOLUME_NUMBER = -2e25
SIGMA = SHEET_NUMBER * elementary_charge
RHO = [0.0, VOLUME_NUMBER * elementary_charge, 0.0]


def make_mesh(cells, thick, permittivity):
    widths, eps = [], []
    for n, t, e in zip(cells, thick, permittivity):
        widths += [t / n] * n
        eps += [e] * n
    return widths, eps


def face_elastances(widths, eps, rule="weighted"):
    half = [h / (2 * e) for h, e in zip(widths, eps)]
    result = [half[0]]
    for i in range(len(widths) - 1):
        distance = (widths[i] + widths[i + 1]) / 2
        a, b = eps[i], eps[i + 1]
        if rule == "weighted":
            result.append(half[i] + half[i + 1])
        elif rule == "arithmetic":
            result.append(2 * distance / (a + b))
        elif rule == "unweighted":
            result.append(distance * (a + b) / (2 * a * b))
        else:
            raise ValueError(rule)
    return result + [half[-1]]


def solve_cells(elastances, source, v_left, v_right):
    """Tridiagonal elimination; also works with exact rational numbers."""
    g = [1 / s for s in elastances]
    n = len(source)
    diagonal = [g[i] + g[i + 1] for i in range(n)]
    rhs = list(source)
    rhs[0] += g[0] * v_left
    rhs[-1] += g[-1] * v_right
    for i in range(1, n):
        factor = g[i] / diagonal[i - 1]
        diagonal[i] -= factor * g[i]
        rhs[i] += factor * rhs[i - 1]
    u = [0] * n
    u[-1] = rhs[-1] / diagonal[-1]
    for i in range(n - 2, -1, -1):
        u[i] = (rhs[i] + g[i + 1] * u[i + 1]) / diagonal[i]
    full = [v_left] + u + [v_right]
    flux = [g[i] * (full[i] - full[i + 1]) for i in range(n + 1)]
    return u, flux


def march(d_start, rho, sheets, nodes):
    phi, displacement, left = VOLTAGE, d_start, 0.0
    node_phi, ends, end_phi = [], [], []
    for t, e, charge, sheet in zip(THICK, EPS, rho, sheets):
        inside = [(x - left) / t for x in nodes if left < x < left + t]

        def equations(q, y):
            return [-t * y[1] / e, t * charge]

        sol = solve_ivp(equations, (0.0, 1.0), [phi, displacement],
                        t_eval=inside + [1.0], rtol=1e-10, atol=1e-14)
        assert sol.success
        node_phi += list(sol.y[0][:-1])
        ends.append((displacement, sol.y[1][-1]))
        phi = sol.y[0][-1]
        end_phi.append(phi)
        displacement = sol.y[1][-1] + sheet
        left += t
    return np.array(node_phi), np.array(ends), np.array(end_phi)


def reference(rho, sheets, nodes):
    trial = 0.01
    end_zero = march(0.0, rho, sheets, [])[2][-1]
    end_trial = march(trial, rho, sheets, [])[2][-1]
    start = -end_zero * trial / (end_trial - end_zero)
    return march(start, rho, sheets, nodes)


def centres(widths):
    return np.cumsum(widths) - np.array(widths) / 2


def uncharged(cells, rule="weighted"):
    widths, eps = make_mesh(cells, THICK, EPS)
    s = face_elastances(widths, eps, rule)
    u, flux = solve_cells(s, [0.0] * len(widths), VOLTAGE, 0.0)
    return widths, eps, s, np.array(u), np.array(flux)


def charged(cells, equal_split=False):
    widths, eps = make_mesh(cells, THICK, EPS)
    rho = np.repeat(RHO, cells)
    source = list(rho * np.array(widths))
    i = cells[0] + cells[1] - 1
    r_left = widths[i] / (2 * eps[i])
    r_right = widths[i + 1] / (2 * eps[i + 1])
    share = 0.5 if equal_split else r_right / (r_left + r_right)
    source[i] += share * SIGMA
    source[i + 1] += (1 - share) * SIGMA
    u, flux = solve_cells(face_elastances(widths, eps), source, VOLTAGE, 0.0)
    shift = rho * np.array(widths)**2 / (8 * np.array(eps))
    d_left = flux[i + 1] - share * SIGMA
    d_right = flux[i + 1] + (1 - share) * SIGMA
    interface_phi = u[i] - d_left * r_left
    return (widths, np.array(u), shift, np.array(flux), d_left, d_right,
            interface_phi, share, r_left, r_right)


# Literal equality in rational arithmetic, on unequal cells.
exact_thick = [Fraction(1), Fraction(2), Fraction(1, 2)]
exact_kappa = [Fraction(10), Fraction(20), Fraction(4)]
exact_value = 1 / sum(t / k for t, k in zip(exact_thick, exact_kappa))
exact_fluxes = {}
qw, qe = make_mesh([2, 5, 3], exact_thick, exact_kappa)
for rule in ("weighted", "arithmetic", "unweighted"):
    _, qf = solve_cells(face_elastances(qw, qe, rule),
                        [Fraction(0)] * len(qw), Fraction(1), Fraction(0))
    exact_fluxes[rule] = set(qf)
    assert len(exact_fluxes[rule]) == 1
assert exact_fluxes["weighted"] == {exact_value}
assert exact_fluxes["arithmetic"] != {exact_value}
assert exact_fluxes["unweighted"] != {exact_value}

# Charge-free floating-point solutions against layerwise integration.
no_sheets = [0.0, 0.0, 0.0]
for cells in ([1, 1, 1], [2, 5, 3], [4, 8, 2]):
    widths, eps, s, u, flux = uncharged(cells)
    ref_phi, ref_ends, ref_interface = reference([0.0] * 3, no_sheets,
                                               centres(widths))
    assert np.allclose(u, ref_phi, rtol=0, atol=1e-11)
    assert np.allclose(flux, ref_ends[0, 0], rtol=1e-10, atol=0)

widths, eps, s, u, flux = uncharged([1, 1, 1])
d_exact = ref_ends[0, 0]
total_elastance = sum(t / e for t, e in zip(THICK, EPS))
assert np.isclose(VOLTAGE / total_elastance, d_exact, rtol=1e-10)
capacitance = flux[0] / VOLTAGE
equivalent = KAPPA_REFERENCE * epsilon_0 / capacitance
eot_sum = sum(KAPPA_REFERENCE * t / k for t, k in zip(THICK, KAPPA))
assert np.isclose(equivalent, eot_sum, rtol=1e-10)

print("UNCHARGED STACK, one cell per layer")
print("Dielectric voltage drop [V]:", f"{VOLTAGE:.3f}")
for j in range(3):
    print(f"Layer {j+1}: thickness {THICK[j]/NM:.3f} nm, "
          f"relative permittivity {KAPPA[j]:.1f}")
for j, value in enumerate(s):
    print(f"Face {j} elastance [m^2/F]: {value:.6f}")
for j in range(2):
    distance = (widths[j] + widths[j + 1]) / 2
    print(f"Interface {j+1} weighted relative permittivity: "
          f"{distance/s[j+1]/epsilon_0:.6f}")
for j in range(3):
    print(f"Cell {j+1} centre potential [V]: {u[j]:.6f}")
half = [h / (2 * e) for h, e in zip(widths, eps)]
for j in range(2):
    value = u[j] - flux[j + 1] * half[j]
    assert np.isclose(value, ref_interface[j], atol=1e-11)
    print(f"Interface {j+1} potential [V]: {value:.6f}")
print(f"Common displacement [C/m^2]: {flux[0]:.8f}")
for j in range(3):
    print(f"Layer {j+1} electric field [V/nm]: {flux[0]/EPS[j]*NM:.6f}")
print(f"Capacitance per area [F/m^2]: {capacitance:.8f}")
print(f"Capacitance per area [uF/cm^2]: {capacitance*100:.6f}")
print(f"Reference relative permittivity: {KAPPA_REFERENCE:.1f}")
print(f"Equivalent thickness [nm]: {equivalent/NM:.6f}")

# Wrong averaging can preserve continuity while changing the common value.
print("AVERAGING ERRORS")
arithmetic_errors = []
for factor in (1, 2, 4, 8):
    cells = [4 * factor, 8 * factor, 2 * factor]
    aw, _, _, _, af = uncharged(cells, "arithmetic")
    h = aw[0]
    missing = sum(h * (a - b)**2 / (2 * a * b * (a + b))
                  for a, b in zip(EPS[:-1], EPS[1:]))
    assert np.allclose(af, af[0], rtol=1e-10, atol=0)
    assert np.isclose(VOLTAGE / af[0], total_elastance - missing, rtol=1e-10)
    error = af[0] / d_exact - 1
    arithmetic_errors.append(error)
    print(f"Arithmetic, h={h/NM:.5f} nm: D error [%] {100*error:.5f}")
assert 1.9 < arithmetic_errors[-2] / arithmetic_errors[-1] < 2.1
equal_flux = uncharged([4, 8, 2], "unweighted")[4]
assert np.allclose(equal_flux, d_exact, rtol=1e-10, atol=0)
uneven_flux = uncharged([2, 5, 3], "unweighted")[4]
print("Uneven mesh, cells in layers 1, 2, 3: 2, 5, 3")
print("Unweighted harmonic mean, uneven mesh: D error [%]",
      f"{100*(uneven_flux[0]/d_exact-1):.5f}")

# Interfaces inside cells: centre sampling versus integrated elastance.
n = 10
length = sum(THICK)
mis_widths = [length / n] * n
x = centres(mis_widths)
edges = np.concatenate(([0.0], np.cumsum(THICK)))
sampled = [EPS[np.searchsorted(edges[1:], value)] for value in x]
_, sampled_flux = solve_cells(face_elastances(mis_widths, sampled),
                              [0.0] * n, VOLTAGE, 0.0)
cumulative = np.concatenate(([0.0], np.cumsum(np.array(THICK)/np.array(EPS))))
points = np.concatenate(([0.0], x, [length]))
integrated = np.diff(np.interp(points, edges, cumulative))
mis_u, mis_flux = solve_cells(integrated, [0.0] * n, VOLTAGE, 0.0)
mis_ref = reference([0.0] * 3, no_sheets, x)[0]
assert np.allclose(mis_u, mis_ref, rtol=0, atol=1e-11)
assert np.allclose(mis_flux, d_exact, rtol=1e-10, atol=0)
sampled_error = sampled_flux[0] / d_exact - 1
assert abs(sampled_error) > 0.01
print(f"Misaligned mesh cell width [nm]: {mis_widths[0]/NM:.5f}")
print(f"Centre-sampled misaligned mesh: D error [%] {100*sampled_error:.5f}")

# Rounding on a fine mesh; the tolerance allows accumulated cancellation.
fine_flux = uncharged([400, 800, 200])[4]
spread = np.max(np.abs(fine_flux / d_exact - 1))
assert spread < 1e-8
print(f"Weighted mean, {len(fine_flux)-1} cells: max relative D error "
      f"{spread:.1e}")

# Uniform charge in the middle layer and a sheet at its right boundary.
sheets = [0.0, SIGMA, 0.0]
for cells in ([1, 1, 1], [2, 5, 3], [4, 8, 2]):
    result = charged(cells)
    cw, cu, shift, cf, dl, dr, phi_face, share, rl, rr = result
    ref_phi, ref_ends, ref_interface = reference(RHO, sheets, centres(cw))
    assert np.allclose(cu - shift, ref_phi, rtol=0, atol=1e-10)
    computed_d = [cf[0], cf[cells[0]], dl, dr, cf[-1]]
    expected_d = [ref_ends[0, 0], ref_ends[0, 1], ref_ends[1, 1],
                  ref_ends[2, 0], ref_ends[2, 1]]
    assert np.allclose(computed_d, expected_d, rtol=0, atol=1e-11)
    assert np.isclose(phi_face, ref_interface[1], atol=1e-10)
    wrong = charged(cells, equal_split=True)[3][0]
    predicted = SIGMA * (rr - rl) / (2 * total_elastance)
    assert np.isclose(wrong - ref_ends[0, 0], predicted, rtol=1e-7, atol=1e-12)

result = charged([1, 1, 1])
cw, cu, shift, cf, dl, dr, phi_face, share, rl, rr = result
wrong = charged([1, 1, 1], equal_split=True)[3][0]
print("CHARGED STACK, one cell per layer")
print(f"Sheet number density [1/m^2]: {SHEET_NUMBER:.3e}")
print(f"Sheet charge [C/m^2]: {SIGMA:.8f}")
print(f"Middle-layer signed number density [1/m^3]: {VOLUME_NUMBER:.3e}")
print(f"Middle-layer charge density [C/m^3]: {RHO[1]:.6e}")
print(f"Middle-layer integrated charge [C/m^2]: {RHO[1]*THICK[1]:.8f}")
print(f"Sheet fraction assigned to left cell: {share:.6f}")
for j in range(3):
    print(f"Cell {j+1}: u {cu[j]:.6f} V, phi {cu[j]-shift[j]:.6f} V")
print(f"Middle-cell shift u-phi [V]: {shift[1]:.6f}")
print(f"Gate-side displacement [C/m^2]: {cf[0]:.8f}")
print(f"Displacement left of sheet [C/m^2]: {dl:.8f}")
print(f"Displacement right of sheet [C/m^2]: {dr:.8f}")
print(f"Potential at sheet [V]: {phi_face:.6f}")
print(f"Equal-split gate displacement error [C/m^2]: {wrong-cf[0]:.8f}")
print("checks complete")
```

Running it gives:

```
UNCHARGED STACK, one cell per layer
Dielectric voltage drop [V]: 1.000
Layer 1: thickness 1.000 nm, relative permittivity 10.0
Layer 2: thickness 2.000 nm, relative permittivity 20.0
Layer 3: thickness 0.500 nm, relative permittivity 4.0
Face 0 elastance [m^2/F]: 5.647045
Face 1 elastance [m^2/F]: 11.294091
Face 2 elastance [m^2/F]: 12.705852
Face 3 elastance [m^2/F]: 7.058807
Interface 1 weighted relative permittivity: 15.000000
Interface 2 weighted relative permittivity: 11.111111
Cell 1 centre potential [V]: 0.846154
Cell 2 centre potential [V]: 0.538462
Cell 3 centre potential [V]: 0.192308
Interface 1 potential [V]: 0.692308
Interface 2 potential [V]: 0.384615
Common displacement [C/m^2]: 0.02724365
Layer 1 electric field [V/nm]: 0.307692
Layer 2 electric field [V/nm]: 0.153846
Layer 3 electric field [V/nm]: 0.769231
Capacitance per area [F/m^2]: 0.02724365
Capacitance per area [uF/cm^2]: 2.724365
Reference relative permittivity: 3.9
Equivalent thickness [nm]: 1.267500
AVERAGING ERRORS
Arithmetic, h=0.25000 nm: D error [%] 6.12245
Arithmetic, h=0.12500 nm: D error [%] 2.97030
Arithmetic, h=0.06250 nm: D error [%] 1.46341
Arithmetic, h=0.03125 nm: D error [%] 0.72639
Uneven mesh, cells in layers 1, 2, 3: 2, 5, 3
Unweighted harmonic mean, uneven mesh: D error [%] -3.10559
Misaligned mesh cell width [nm]: 0.35000
Centre-sampled misaligned mesh: D error [%] 9.24370
Weighted mean, 1400 cells: max relative D error 3.6e-12
CHARGED STACK, one cell per layer
Sheet number density [1/m^2]: 1.000e+17
Sheet charge [C/m^2]: 0.01602177
Middle-layer signed number density [1/m^3]: -2.000e+25
Middle-layer charge density [C/m^3]: -3.204353e+06
Middle-layer integrated charge [C/m^2]: -0.00640871
Sheet fraction assigned to left cell: 0.555556
Cell 1: u 0.861465 V, phi 0.861465 V
Cell 2: u 0.584395 V, phi 0.593443 V
Cell 3: u 0.241025 V, phi 0.241025 V
Middle-cell shift u-phi [V]: -0.009048
Gate-side displacement [C/m^2]: 0.02453228
Displacement left of sheet [C/m^2]: 0.01812357
Displacement right of sheet [C/m^2]: 0.03414534
Potential at sheet [V]: 0.482051
Equal-split gate displacement error [C/m^2]: 0.00030811
checks complete
```
